# Magnetic-field density functional theory by constrained search and its current-density counterpart: verification in Python

```python
"""
Result under test: the magnetic-field density functional
    F_GH[rho,A] = min over density matrices with density rho of <sum (p+A)^2/2 + W>
equals  int rho A^2/2 + min over j_p of { F_VR[rho,j_p] + int j_p A },
where F_VR[rho,j_p] = min of <T+W> at fixed density and paramagnetic current.
Model: two singlet electrons on a ring, Hartree atomic units, charge -1.
A is the tangential vector potential, P the total tangential momentum,
D the second derivative of F_GH with respect to a uniform A at A = 0.
Density harmonics are <sum cos(k phi)>; current harmonics are
<sum (p cos(k phi) + cos(k phi) p)/2>.
The shielding of a nucleus at the ring centre is alpha^2 D / (2 R).
"""
import numpy as np
from scipy.optimize import minimize, minimize_scalar
from scipy.constants import fine_structure

RADIUS, WELL, SOFT, N_EL, FIELD = 2.0, 0.2, 1.0, 2, 0.15
LENGTH = 2 * np.pi * RADIUS


class Ring:
    """Two-electron singlet operators in plane waves m = -m_max..m_max."""

    def __init__(self, m_max, n_harm):
        m = np.arange(-m_max, m_max + 1)
        n = len(m)
        diff = m[:, None] - m[None, :]
        total = m[:, None] + m[None, :]
        columns = []
        for i in range(n):
            for j in range(i, n):
                col = np.zeros((n, n))
                col[i, j] = col[j, i] = 1.0 if i == j else np.sqrt(0.5)
                columns.append(col.ravel())
        sym = np.array(columns).T
        eye = np.eye(n)

        def lift(o):
            return sym.T @ (np.kron(o, eye) + np.kron(eye, o)) @ sym

        def cosine(k):
            return 0.5 * ((diff == k) * 1.0 + (diff == -k) * 1.0)

        angle = 2 * np.pi * np.arange(800) / 800
        pair = 1 / np.sqrt(4 * RADIUS**2 * np.sin(angle / 2)**2 + SOFT**2)
        w_q = np.array([np.mean(pair * np.cos(q * angle))
                        for q in range(2 * m_max + 1)])
        conserve = diff[:, None, :, None] + diff[None, :, None, :] == 0
        w4 = np.where(conserve, w_q[abs(diff)][:, None, :, None], 0.0)
        self.kinetic = lift(np.diag(m**2 / (2 * RADIUS**2)))
        self.full = self.kinetic + sym.T @ w4.reshape(n * n, n * n) @ sym
        self.all_dens = np.array([lift(cosine(k))
                                  for k in range(1, 2 * m_max + 1)])
        self.dens = self.all_dens[:n_harm]
        self.curr = np.array([lift(total / (2 * RADIUS) * cosine(k))
                              for k in range(n_harm + 1)])
        self.mom = self.curr[0]

    def energy(self, a):
        """Ground energy at the fixed external potential and uniform A."""
        h = self.full + WELL * self.dens[0] + a * self.mom
        return np.linalg.eigvalsh(h)[0] + N_EL * a**2 / 2


def expect(ops, vec):
    return (ops @ vec) @ vec


def concave_max(h, ops, targets):
    """Maximise E_ground(h + x.ops) - x.targets by damped Newton steps."""
    x = np.zeros(len(targets))
    x[0] = WELL

    def evaluate(y):
        e, u = np.linalg.eigh(h + np.tensordot(y, ops, 1))
        return e[0] - y @ targets, e, u

    value, e, u = evaluate(x)
    for _ in range(80):
        proj = ops @ u[:, 0]
        grad = proj @ u[:, 0] - targets
        if np.max(abs(grad)) < 1e-11:
            break
        coup = proj @ u[:, 1:]
        curv = 2 * (coup / (e[1:] - e[0])) @ coup.T
        step = np.linalg.solve(curv + 1e-13 * np.eye(len(x)), grad)
        step *= min(1.0, 0.5 / np.linalg.norm(step))
        scale = 1.0
        while True:
            trial = evaluate(x + scale * step)
            if trial[0] >= value - 1e-13 or scale < 1e-6:
                break
            scale /= 2
        x = x + scale * step
        value, e, u = trial
    grad = expect(ops, u[:, 0]) - targets
    assert np.max(abs(grad)) < 1e-8, "density not reproduced"
    return value, u[:, 0]


def f_field(ring, h0, rho, a):
    """Field functional at uniform A, with its minimising state."""
    value, vec = concave_max(h0 + a * ring.mom, ring.dens, rho)
    return value + N_EL * a**2 / 2, vec


def search(h, ops, targets, rank=4):
    """Direct search over density matrices X X^T at fixed expectations.
    Returns the minimum found and a rigorous lower bound from duality."""
    dim = len(h)
    ops1 = np.concatenate([np.eye(dim)[None], ops])
    t1 = np.concatenate([[1.0], targets])
    start = 0.1 * np.random.default_rng(7).standard_normal((dim, rank))
    start[:, 0] += np.linalg.eigh(h + WELL * ops[0])[1][:, 0]
    start /= np.linalg.norm(start)

    def cost(x):
        X = x.reshape(dim, rank)
        hX = h @ X
        return np.sum(X * hX), 2 * hX.ravel()

    def con(x):
        X = x.reshape(dim, rank)
        return np.sum(X * (ops1 @ X), axis=(1, 2)) - t1

    def con_jac(x):
        return 2 * (ops1 @ x.reshape(dim, rank)).reshape(len(t1), -1)

    res = minimize(cost, start.ravel(), jac=True, method="SLSQP",
                   constraints={"type": "eq", "fun": con, "jac": con_jac},
                   options={"ftol": 1e-14, "maxiter": 400})
    assert np.max(abs(con(res.x))) < 1e-7, "constraints violated"
    value, slope = cost(res.x)
    mult = np.linalg.lstsq(con_jac(res.x).T, -slope, rcond=None)[0][1:]
    bound = np.linalg.eigvalsh(h + np.tensordot(mult, ops, 1))[0]
    return value, bound - mult @ targets


def even_curvature(f, h):
    """Fourth-order second derivative at zero of an even function."""
    return (32 * f(h) - 2 * f(2 * h) - 30 * f(0.0)) / (12 * h**2)


# ---- Small basis: direct searches over density matrices ----
small = Ring(2, 2)
vec0 = np.linalg.eigh(small.full + WELL * small.dens[0])[1][:, 0]
rho_s = expect(small.dens, vec0)
fgh, vec_int = f_field(small, small.full, rho_s, FIELD)
tgh, vec_non = f_field(small, small.kinetic, rho_s, FIELD)
j_int, j_non = expect(small.curr, vec_int), expect(small.curr, vec_non)

ops_total = np.concatenate([small.dens, small.mom[None]])
ops_all = np.concatenate([small.dens, small.curr])
scan = minimize_scalar(
    lambda c: search(small.full, ops_total, np.append(rho_s, c))[0]
    + FIELD * c + N_EL * FIELD**2 / 2,
    bounds=(-0.3, 0.0), method="bounded", options={"xatol": 2e-4})
assert abs(scan.fun - fgh) < 1e-6
assert abs(scan.x - j_int[0]) < 3e-3

fvr_int, fvr_int_low = search(small.full, ops_all, np.append(rho_s, j_int))
fvr_non, fvr_non_low = search(small.full, ops_all, np.append(rho_s, j_non))
ts_int, ts_int_low = search(small.kinetic, ops_all, np.append(rho_s, j_int))
gaps = [fvr_int - fvr_int_low, fvr_non - fvr_non_low, ts_int - ts_int_low]
assert max(gaps) < 1e-5 and min(gaps) > -1e-6   # inverse (sup over A) relation
field_terms = FIELD * j_int[0] + N_EL * FIELD**2 / 2
assert abs(fvr_int + field_terms - fgh) < 1e-6

# Bounds on the Hartree-exchange-correlation energy of the field theory
hxc_field = fgh - tgh
hxc_low = fvr_int - ts_int
hxc_high = fvr_non - expect(small.kinetic, vec_non)
slack = max(gaps) + 1e-7
assert hxc_low <= hxc_field + slack and hxc_field <= hxc_high + slack

# ---- Larger basis: physical numbers ----
ring = Ring(6, 6)
e0, u0 = np.linalg.eigh(ring.full + WELL * ring.dens[0])
psi = u0[:, 0]
rho_all = expect(ring.all_dens, psi)
rho = rho_all[:6]


def F(a):
    return f_field(ring, ring.full, rho, a)[0]


F0 = F(0.0)
FA, state = f_field(ring, ring.full, rho, FIELD)
current = expect(ring.curr, state)
assert abs(F0 + WELL * rho[0] - e0[0]) < 1e-9
assert abs(F(-FIELD) - FA) < 1e-9

# Derivative with respect to A is the physical current
h = 0.01
slope = (8 * (F(FIELD + h) - F(FIELD - h))
         - F(FIELD + 2 * h) + F(FIELD - 2 * h)) / (12 * h)
phys_current = current[0] + N_EL * FIELD
assert abs(slope - phys_current) < 1e-6
# Stationary physical current is uniform: its first harmonic vanishes
assert abs(current[1] + FIELD * rho[0]) < 1e-4

# Gauge invariance: add g cos(phi), the gradient of g R sin(phi)
g = 0.1
shifted, _ = concave_max(ring.full + FIELD * ring.mom + g * ring.curr[1],
                         ring.dens, rho)
half_rho_a2 = 0.5 * (N_EL * FIELD**2 + 2 * FIELD * g * rho[0]
                     + g**2 * (N_EL + rho[1]) / 2)
gauge_error = shifted + half_rho_a2 - FA
assert abs(gauge_error) < 1e-5

# Curvature: fixed density, fixed potential, sum over states, current stiffness
D = even_curvature(F, 0.01)
D_pot = even_curvature(ring.energy, 0.01)


def sum_over_states(e, u, mom):
    coup = u[:, 1:].T @ mom @ u[:, 0]
    return N_EL - 2 * np.sum(coup**2 / (e[1:] - e[0]))


D_sos = sum_over_states(e0, u0, ring.mom)
ops_p = np.concatenate([ring.dens, ring.mom[None]])
stiffness = even_curvature(
    lambda c: concave_max(ring.full, ops_p, np.append(rho, c))[0], 0.005)
assert abs(D - D_sos) < 1e-5 and abs(D_pot - D_sos) < 1e-5
assert abs(N_EL - 1 / stiffness - D_sos) < 1e-4
assert D < N_EL

# Fixed-density and fixed-potential energies part company at fourth order


def excess(a):
    return F(a) + WELL * rho[0] - ring.energy(a)


order_ratio = excess(0.04) / excess(0.02)
assert excess(FIELD) > 0 and abs(order_ratio - 16) < 1

# Closed form of the non-interacting functional for a singlet pair
phi = 2 * np.pi * np.arange(1440) / 1440
k = np.arange(1, len(rho_all) + 1)
density = (N_EL + 2 * np.cos(np.outer(phi, k)) @ rho_all) / LENGTH
gradient = -2 * np.sin(np.outer(phi, k)) @ (k * rho_all) / (LENGTH * RADIUS)
assert density.min() > 0
inverse_density = LENGTH * np.mean(1 / density)
weizsaecker = LENGTH * np.mean(gradient**2 / (8 * density))
D_s = LENGTH**2 / inverse_density
T0, _ = f_field(ring, ring.kinetic, rho, 0.0)
TA, ks_state = f_field(ring, ring.kinetic, rho, FIELD)
ks_current = expect(ring.mom, ks_state) + N_EL * FIELD
assert abs(T0 - weizsaecker) < 1e-5
assert abs(TA - T0 - 0.5 * FIELD**2 * D_s) < 1e-5
assert FA - F0 <= 0.5 * FIELD**2 * D_s + 1e-8
assert D <= D_s + 1e-6

# Shielding from the mixed derivative in external field and nuclear moment
alpha2 = fine_structure**2
b, mu = 2 * 0.005 / RADIUS, 0.005 * RADIUS**2 / alpha2


def energy_bm(field, moment):
    return ring.energy(field * RADIUS / 2 + alpha2 * moment / RADIUS**2)


sigma_mixed = (energy_bm(b, mu) - energy_bm(b, -mu)
               - energy_bm(-b, mu) + energy_bm(-b, -mu)) / (4 * b * mu)
ppm = 1e6 * alpha2 / (2 * RADIUS)
assert abs(1e6 * sigma_mixed / (ppm * D) - 1) < 1e-3

# Basis convergence
bigger = Ring(7, 6)
eb, ub = np.linalg.eigh(bigger.full + WELL * bigger.dens[0])
D_big = sum_over_states(eb, ub, bigger.mom)
assert abs(D_big - D_sos) < 1e-3

print("MODEL")
print(f"ring radius                          {RADIUS:.1f} bohr")
print(f"potential amplitude                  {WELL:.1f} hartree")
print(f"softening length                     {SOFT:.1f} bohr")
print(f"uniform vector potential A           {FIELD:.2f} a.u.")
print(f"flux A*R                             {FIELD * RADIUS:.2f} flux quanta")
print("SMALL BASIS (m = -2..2, two density harmonics)")
print(f"F_GH, maximised over potentials      {fgh:.7f} hartree")
print(f"F_GH, minimised over current         {scan.fun:.7f} hartree")
print(f"minimising integrated j_p, scan      {scan.x:.4f} a.u.")
print(f"integrated j_p, interacting state    {j_int[0]:.6f} a.u.")
print(f"integrated j_p, non-interacting      {j_non[0]:.6f} a.u.")
print(f"F_VR at interacting current          {fvr_int:.7f} hartree")
print(f"j_p.A plus rho A^2/2                 {field_terms:.7f} hartree")
print(f"largest search-minus-dual gap        {max(gaps):.1e} hartree")
print(f"E_Hxc(VR) at interacting current     {hxc_low:.7f} hartree")
print(f"E_Hxc(GH)                            {hxc_field:.7f} hartree")
print(f"E_Hxc(VR) at non-interacting current {hxc_high:.7f} hartree")
print("LARGER BASIS (m = -6..6, six density harmonics)")
print(f"ground energy at A = 0               {e0[0]:.6f} hartree")
print(f"density minimum                      {density.min():.5f} bohr^-1")
print(f"density maximum                      {density.max():.5f} bohr^-1")
print(f"integral of dx/rho                   {inverse_density:.4f} bohr^2")
print(f"F_GH at A = 0                        {F0:.6f} hartree")
print(f"F_GH at A                            {FA:.6f} hartree")
print(f"T_s at A = 0, numerical              {T0:.6f} hartree")
print(f"T_s at A = 0, closed form            {weizsaecker:.6f} hartree")
print(f"T_s rise with A, numerical           {TA - T0:.6f} hartree")
print(f"T_s rise with A, closed form         {FIELD**2 * D_s / 2:.6f} hartree")
print(f"gauge-shift error in F_GH            {gauge_error:.1e} hartree")
print(f"integrated current at fixed density  {phys_current:.6f} a.u.")
print(f"same, from dF_GH/dA                  {slope:.6f} a.u.")
print(f"same, Kohn-Sham state                {ks_current:.6f} a.u.")
print(f"D at fixed density                   {D:.6f}")
print(f"D at fixed potential                 {D_pot:.6f}")
print(f"D from sum over states               {D_sos:.6f}")
print(f"D from current stiffness             {N_EL - 1 / stiffness:.6f}")
print(f"current stiffness                    {stiffness:.5f} a.u.")
print(f"D of Kohn-Sham kinetic part          {D_s:.6f}")
print(f"D of field-dependent E_xc            {D - D_s:.6f}")
print(f"change of D, basis m = -7..7         {D_big - D_sos:.1e}")
print(f"fixed-rho minus fixed-v energy at A  {excess(FIELD):.3e} hartree")
print(f"its ratio on doubling A from 0.02    {order_ratio:.3f}")
print("SHIELDING OF THE CENTRAL NUCLEUS")
print(f"alpha^2/(2R)                         {ppm:.4f} ppm")
print(f"diamagnetic term                     {ppm * N_EL:.4f} ppm")
print(f"paramagnetic term                    {ppm * (D - N_EL):.4f} ppm")
print(f"total                                {ppm * D:.4f} ppm")
print(f"total, mixed B-m derivative          {1e6 * sigma_mixed:.4f} ppm")
print(f"Kohn-Sham kinetic part               {ppm * D_s:.4f} ppm")
print(f"field-dependent E_xc part            {ppm * (D - D_s):.4f} ppm")
print("ALL CHECKS PASSED")
```

Printed output:

```
MODEL
ring radius                          2.0 bohr
potential amplitude                  0.2 hartree
softening length                     1.0 bohr
uniform vector potential A           0.15 a.u.
flux A*R                             0.30 flux quanta
SMALL BASIS (m = -2..2, two density harmonics)
F_GH, maximised over potentials      0.4315078 hartree
F_GH, minimised over current         0.4315078 hartree
minimising integrated j_p, scan      -0.1048 a.u.
integrated j_p, interacting state    -0.104798 a.u.
integrated j_p, non-interacting      -0.103761 a.u.
F_VR at interacting current          0.4247275 hartree
j_p.A plus rho A^2/2                 0.0067803 hartree
largest search-minus-dual gap        8.5e-14 hartree
E_Hxc(VR) at interacting current     0.3942353 hartree
E_Hxc(GH)                            0.3947205 hartree
E_Hxc(VR) at non-interacting current 0.3949615 hartree
LARGER BASIS (m = -6..6, six density harmonics)
ground energy at A = 0               0.268314 hartree
density minimum                      0.04217 bohr^-1
density maximum                      0.26314 bohr^-1
integral of dx/rho                   120.5380 bohr^2
F_GH at A = 0                        0.419488 hartree
F_GH at A                            0.433665 hartree
T_s at A = 0, numerical              0.022590 hartree
T_s at A = 0, closed form            0.022590 hartree
T_s rise with A, numerical           0.014738 hartree
T_s rise with A, closed form         0.014738 hartree
gauge-shift error in F_GH            -5.0e-08 hartree
integrated current at fixed density  0.188236 a.u.
same, from dF_GH/dA                  0.188236 a.u.
same, Kohn-Sham state                0.196511 a.u.
D at fixed density                   1.264764
D at fixed potential                 1.264766
D from sum over states               1.264764
D from current stiffness             1.264764
current stiffness                    1.36011 a.u.
D of Kohn-Sham kinetic part          1.310074
D of field-dependent E_xc            -0.045310
change of D, basis m = -7..7         -9.7e-06
fixed-rho minus fixed-v energy at A  1.691e-03 hartree
its ratio on doubling A from 0.02    16.163
SHIELDING OF THE CENTRAL NUCLEUS
alpha^2/(2R)                         13.3128 ppm
diamagnetic term                     26.6257 ppm
paramagnetic term                    -9.7881 ppm
total                                16.8376 ppm
total, mixed B-m derivative          16.8300 ppm
Kohn-Sham kinetic part               17.4408 ppm
field-dependent E_xc part            -0.6032 ppm
ALL CHECKS PASSED
```
